**Loop loss and barrier in the quartic Landau model**

For the free-energy density $u=-aP^2/2+bP^4/4$, with polarization $P$ and positive coefficients $a$ and $b$, a full slow field-driven loop dissipates $W=3a^2/(2b)$ per volume. This is six times the zero-field barrier density $\Delta u=a^2/(4b)$. The program asserts the ratio symbolically, and also numerically from root finding and quadrature for several pairs of coefficients. It asserts that each jump dissipates $3\Delta u$ and that 8/9 of the net electrical work enters during the jumps. Time integration of the overdamped equation gives ratios of 6.151, 6.033 and 6.007 as the frequency falls by factors of ten, and the power of the frequency in the excess, taken from the two lowest frequencies, is asserted to be near 2/3. For a film with zero-field polarization 20 µC/cm² and coercive field 1 MV/cm, the output gives $\Delta u=0.0811$ eV/nm³ and $W=0.486$ eV/nm³. The remaining lines size nucleation, an interfacial layer, a sextic term, thermal escape, leakage and self-heating with rough inputs.

## Numerical check

```python
"""
Result under test: a homogeneous ferroelectric with free-energy density
    u(P) = -a P^2/2 + b P^4/4,   a > 0, b > 0,
driven slowly by a controlled field E through a full hysteresis loop,
dissipates W = 3 a^2/(2 b) per volume, six times the zero-field barrier
density u(0) - u(P0) = a^2/(4 b).
P: polarization; P0: its zero-field value; Ps: its value at the stability
limit; Ec: coercive field.  Working units: P in e/nm^2, E in V/nm, u in eV/nm^3.
The loop is computed by root finding, quadrature and time integration.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


class Loop:
    """Numerical hysteresis loop of an odd equilibrium curve E = field(P)."""

    def __init__(self, field, scale):
        self.field = field
        self.p_zero = brentq(field, 1e-3 * scale, 5 * scale, xtol=1e-13)
        found = minimize_scalar(field, bounds=(0, self.p_zero),
                                method="bounded", options={"xatol": 1e-10})
        self.p_spinodal = found.x
        self.coercive = -found.fun
        self.barrier = -quad(field, 0, self.p_zero)[0]

    def upper(self, e_field):
        return brentq(lambda p: self.field(p) - e_field,
                      self.p_spinodal, 5 * self.p_zero, xtol=1e-13)

    def area(self, fraction=1.0):
        """Loop area if P switches at fraction * coercive field."""
        limit = np.arcsin(fraction)
        # E = Ec sin(angle) removes the square-root edge of the branch
        value = quad(lambda s: self.upper(self.coercive * np.sin(s))
                     * self.coercive * np.cos(s), -limit, limit,
                     epsabs=1e-11, epsrel=1e-10)[0]
        return 2 * value

    def barrier_in_field(self, fraction):
        """Barrier density against switching in an opposing field."""
        e_opposing = fraction * self.coercive
        start = self.upper(-e_opposing)
        saddle = brentq(lambda p: self.field(p) + e_opposing,
                        -self.p_spinodal, self.p_spinodal, xtol=1e-13)
        return -quad(lambda p: self.field(p) + e_opposing, saddle, start)[0]


def quartic(a, b):
    return lambda p: -a * p + b * p**3


# Symbolic check from the definitions of work and free energy
P, A, B = sp.symbols("P A B", positive=True)
u_sym = -A * P**2 / 2 + B * P**4 / 4
e_sym = sp.diff(u_sym, P)
ps_sym = sp.solve(sp.diff(u_sym, P, 2), P)[0]
ec_sym = -e_sym.subs(P, ps_sym)
p0_sym = sp.solve(e_sym, P)[0]
barrier_sym = -u_sym.subs(P, p0_sym)
assert sp.simplify(e_sym.subs(P, -2 * ps_sym) + ec_sym) == 0
jump_heat_sym = (u_sym.subs(P, ps_sym) - u_sym.subs(P, -2 * ps_sym)
                 + ec_sym * 3 * ps_sym)
jump_work_sym = 2 * ec_sym * 3 * ps_sym
branch_work_sym = 2 * sp.integrate(e_sym, (P, 2 * ps_sym, ps_sym))
total_work_sym = jump_work_sym + branch_work_sym
assert sp.simplify(jump_heat_sym / barrier_sym) == 3
assert sp.simplify(total_work_sym / barrier_sym) == 6
jump_share = sp.simplify(jump_work_sym / total_work_sym)
assert jump_share == sp.Rational(8, 9)

# Numerical loop areas for unrelated coefficients
for a_try, b_try in ((1.0, 1.0), (0.3, 2.0), (2.5, 0.4)):
    trial = Loop(quartic(a_try, b_try), np.sqrt(a_try / b_try))
    assert abs(trial.area() / trial.barrier - 6) < 1e-6
    assert abs(trial.area() / (1.5 * a_try**2 / b_try) - 1) < 1e-6

# Example inputs (rough typical values for a hafnium-zirconium oxide film)
pr_uc, ec_mv, amplitude_mv = 20.0, 1.0, 2.0
thickness, side = 10.0, 50.0                       # nm
q = const.e
p_unit = 1e-2 * 1e-18 / q                          # uC/cm2 -> e/nm2
e_unit = 0.1                                       # MV/cm -> V/nm
eps0 = const.epsilon_0 * 1e-9 / q                  # e/(V nm)
density_si = q * 1e27                              # eV/nm3 -> J/m3
p0, ec = pr_uc * p_unit, ec_mv * e_unit
a = 1.5 * np.sqrt(3) * ec / p0
b = a / p0**2
film = Loop(quartic(a, b), p0)
loss = film.area()
barrier = film.barrier
landing = -film.upper(film.coercive)
assert abs(film.coercive / ec - 1) < 1e-8
assert abs(landing / film.p_spinodal + 2) < 1e-5
assert abs(loss / barrier - 6) < 1e-6
rectangle = 4 * p0 * ec
assert abs(loss / rectangle - 9 * np.sqrt(3) / 16) < 1e-6

# Same loss from atomic units, starting again from SI inputs
bohr = const.physical_constants["atomic unit of length"][0]
hartree = const.physical_constants["atomic unit of energy"][0]
p_au = pr_uc * 1e-2 * bohr**2 / q
e_au = ec_mv * 1e8 * q * bohr / hartree
a_au = 1.5 * np.sqrt(3) * e_au / p_au
loss_au = 1.5 * a_au * p_au**2
assert abs(loss_au * hartree / bohr**3 / density_si / loss - 1) < 1e-6

# Zero-field susceptibility from a finite difference of the branch
step = 1e-4 * ec
slope = (film.upper(step) - film.upper(-step)) / (2 * step)
assert abs(slope * 2 * a - 1) < 1e-5
chi_model = slope / eps0


def viscous_cycle(omega, amplitude):
    """Heat and work of dp/ds = p - p^3 + e(s), e = amplitude cos(omega s)."""
    def rate(s, y):
        v = y[0] - y[0]**3 + amplitude * np.cos(omega * s)
        return [v, v * v, y[0] * amplitude * omega * np.sin(omega * s)]

    def jacobian(s, y):
        v = y[0] - y[0]**3 + amplitude * np.cos(omega * s)
        k = 1 - 3 * y[0]**2
        return [[k, 0, 0], [2 * v * k, 0, 0],
                [amplitude * omega * np.sin(omega * s), 0, 0]]

    period = 2 * np.pi / omega
    start = brentq(lambda p: p**3 - p - amplitude, 1, 3, xtol=1e-14)
    run = solve_ivp(rate, (0, period), [start, 0, 0], method="LSODA",
                    jac=jacobian, rtol=1e-9, atol=1e-11,
                    max_step=period / 1000)
    assert run.success
    return run.y[1, -1], run.y[2, -1]


relax_time, period_s = 1e-9, 1e-3                  # s, rough
omega_real = 2 * np.pi * relax_time / period_s
ec_reduced = 2 / (3 * np.sqrt(3))
drive_ratios = []
for factor in (100, 10, 1):
    heat, work = viscous_cycle(factor * omega_real,
                               amplitude_mv / ec_mv * ec_reduced)
    assert abs(heat - work) < 2e-4
    drive_ratios.append(heat / 0.25)
excess = np.array(drive_ratios) - 6
assert excess[0] > excess[1] > excess[2] > 0
rate_power = np.log10(excess[1] / excess[2])
assert abs(rate_power - 2 / 3) < 0.05
heat_small, _ = viscous_cycle(10 * omega_real, 0.9 * ec_reduced)
assert heat_small / 0.25 < 0.01

# Nucleation: homogeneous model fixed by permittivity, switching at observed Ec
chi_rough = 30.0
a_chi = 1 / (2 * eps0 * chi_rough)
stiff = Loop(quartic(a_chi, a_chi / p0**2), p0)
early_ratio = stiff.area(ec / stiff.coercive) / stiff.barrier
assert early_ratio < 6

# Interfacial dielectric in series with the film
layer, eps_layer = 0.5, 25.0                       # nm, relative permittivity
k_layer = layer / (thickness * eps0 * eps_layer)
stack = Loop(lambda p: film.field(p) + layer * p / (eps0 * eps_layer)
             / thickness, p0)
stack_loss = stack.area()
assert abs(stack_loss / loss - (1 - k_layer / a)**2) < 1e-6
assert abs(stack_loss / stack.barrier - 6) < 1e-6

# Sextic term carrying a share x of the restoring field at P0
sextic = {}
for x in (0.2, 1.0):
    case = Loop(lambda p, x=x: -p + (1 - x) * p**3 + x * p**5, 1.0)
    sextic[x] = case.area() / case.barrier
assert abs(sextic[1.0] - 6) > 0.01

# Thermal escape of one grain held at a fixed field for one period
temperature, attempt, grain = 358.0, 1e12, 10.0    # K, 1/s, nm
volume = np.pi * grain**2 / 4 * thickness
needed = const.k * temperature / q * np.log(attempt * period_s)
escape = brentq(lambda f: film.barrier_in_field(f) * volume - needed,
                0.01, 0.9999)
thermal_ratio = film.area(escape) / barrier
assert abs(film.barrier_in_field(0.0) / barrier - 1) < 1e-6
assert thermal_ratio < 6

# Leakage, breakdown margin and self-heating
leak_current, breakdown_mv = 1e-6, 4.0             # A/cm2, MV/cm
leak = leak_current * 1e4 * amplitude_mv * 1e8 * period_s / density_si
heat_capacity, conductivity = 2.7e6, 1.0           # J/(m3 K), W/(m K)
warming = loss * density_si / heat_capacity
cooling_ns = (thickness * 1e-9)**2 * heat_capacity / conductivity * 1e9

print(f"P0 input = {pr_uc:.1f} uC/cm2")
print(f"Ec input = {ec_mv:.2f} MV/cm")
print(f"field amplitude = {amplitude_mv:.2f} MV/cm")
print(f"film thickness = {thickness:.1f} nm; side = {side:.1f} nm")
print(f"P0 = {p0:.4f} e/nm2; Ec = {ec:.4f} V/nm")
print(f"a = {a:.5f} V nm/e")
print(f"b = {b:.5f} V nm5/e3")
print(f"P before jump = {film.p_spinodal / p_unit:.3f} uC/cm2")
print(f"P after jump = {landing / p_unit:.3f} uC/cm2")
print(f"barrier density = {barrier:.5f} eV/nm3")
print(f"barrier density = {barrier * 1e-3:.4e} eV/A3")
print(f"heat per jump = {loss / 2:.5f} eV/nm3")
print(f"loss per cycle = {loss:.5f} eV/nm3")
print(f"loss per cycle = {loss * 1e-3:.4e} eV/A3")
print(f"loss / barrier = {loss / barrier:.7f}")
print(f"work share during jumps = {float(jump_share):.5f}")
print(f"rectangle 4 P0 Ec = {rectangle:.5f} eV/nm3")
print(f"loss / rectangle = {loss / rectangle:.5f}")
print(f"capacitor loss per cycle = {loss * side**2 * thickness:.0f} eV")
print(f"model susceptibility at E=0 = {chi_model:.1f}")
print(f"relaxation time = {relax_time:.1e} s; period = {period_s:.1e} s")
for factor, ratio in zip((100, 10, 1), drive_ratios):
    print(f"viscous heat/barrier, {factor}x frequency = {ratio:.4f}")
print(f"power of frequency in excess = {rate_power:.3f}")
print(f"heat/barrier at 0.9 Ec, 10x freq. = {heat_small / 0.25:.2e}")
print(f"nucleation: susceptibility input = {chi_rough:.0f}")
print(f"nucleation: homogeneous Ec = {stiff.coercive / e_unit:.3f} MV/cm")
print(f"nucleation: barrier = {stiff.barrier:.5f} eV/nm3")
print(f"nucleation: loss/barrier = {early_ratio:.3f}")
print(f"layer = {layer:.1f} nm; permittivity = {eps_layer:.0f}")
print(f"layer: k/a = {k_layer / a:.4f}")
print(f"layer: loss = {stack_loss:.5f} eV/nm3")
print(f"layer: loss/film barrier = {stack_loss / barrier:.3f}")
print(f"layer: loss/total barrier = {stack_loss / stack.barrier:.5f}")
print(f"layer: neglected eps0 Ec/P0 = {eps0 * ec / p0:.5f}")
print(f"sextic share 0.2: loss/barrier = {sextic[0.2]:.4f}")
print(f"sextic share 1.0: loss/barrier = {sextic[1.0]:.4f}")
print(f"grain diameter = {grain:.0f} nm; T = {temperature:.0f} K")
print(f"attempt rate = {attempt:.1e} 1/s")
print(f"grain barrier at E=0 = {barrier * volume:.2f} eV")
print(f"barrier crossed in one period = {needed:.3f} eV")
print(f"thermal switching field, one-period hold = {escape * ec_mv:.4f} MV/cm")
print(f"thermal: loss/barrier = {thermal_ratio:.4f}")
print(f"leakage current input = {leak_current:.1e} A/cm2")
print(f"leakage heat bound = {leak:.2e} eV/nm3 per cycle")
print(f"period for leakage = loss: {period_s * loss / leak:.1f} s")
print(f"breakdown field input = {breakdown_mv:.1f} MV/cm")
print(f"breakdown/amplitude = {breakdown_mv / amplitude_mv:.2f}")
print(f"heat capacity input = {heat_capacity * 1e-6:.1f} J/(cm3 K)")
print(f"thermal conductivity input = {conductivity:.1f} W/(m K)")
print(f"warming without heat escape = {warming:.1f} K per cycle")
print(f"film heat-diffusion time = {cooling_ns:.2f} ns")
print("success")
```

Printed output:

```
P0 input = 20.0 uC/cm2
Ec input = 1.00 MV/cm
field amplitude = 2.00 MV/cm
film thickness = 10.0 nm; side = 50.0 nm
P0 = 1.2483 e/nm2; Ec = 0.1000 V/nm
a = 0.20813 V nm/e
b = 0.13357 V nm5/e3
P before jump = 11.547 uC/cm2
P after jump = -23.094 uC/cm2
barrier density = 0.08108 eV/nm3
barrier density = 8.1080e-05 eV/A3
heat per jump = 0.24324 eV/nm3
loss per cycle = 0.48648 eV/nm3
loss per cycle = 4.8648e-04 eV/A3
loss / barrier = 6.0000000
work share during jumps = 0.88889
rectangle 4 P0 Ec = 0.49932 eV/nm3
loss / rectangle = 0.97428
capacitor loss per cycle = 12162 eV
model susceptibility at E=0 = 43.5
relaxation time = 1.0e-09 s; period = 1.0e-03 s
viscous heat/barrier, 100x frequency = 6.1507
viscous heat/barrier, 10x frequency = 6.0326
viscous heat/barrier, 1x frequency = 6.0070
power of frequency in excess = 0.667
heat/barrier at 0.9 Ec, 10x freq. = 3.55e-05
nucleation: susceptibility input = 30
nucleation: homogeneous Ec = 1.449 MV/cm
nucleation: barrier = 0.11749 eV/nm3
nucleation: loss/barrier = 4.208
layer = 0.5 nm; permittivity = 25
layer: k/a = 0.1739
layer: loss = 0.33201 eV/nm3
layer: loss/film barrier = 4.095
layer: loss/total barrier = 6.00000
layer: neglected eps0 Ec/P0 = 0.00443
sextic share 0.2: loss/barrier = 6.0198
sextic share 1.0: loss/barrier = 6.2841
grain diameter = 10 nm; T = 358 K
attempt rate = 1.0e+12 1/s
grain barrier at E=0 = 63.68 eV
barrier crossed in one period = 0.639 eV
thermal switching field, one-period hold = 0.9525 MV/cm
thermal: loss/barrier = 5.7372
leakage current input = 1.0e-06 A/cm2
leakage heat bound = 1.25e-05 eV/nm3 per cycle
period for leakage = loss: 39.0 s
breakdown field input = 4.0 MV/cm
breakdown/amplitude = 2.00
heat capacity input = 2.7 J/(cm3 K)
thermal conductivity input = 1.0 W/(m K)
warming without heat escape = 28.9 K per cycle
film heat-diffusion time = 0.27 ns
success
```
